# Why Linearly Polarized Light Injects a Pure Spin Current in GaAs: verification in Python

```python
"""Pure spin current from linearly polarized light in GaAs (14-band k.p model).

Result under test: with time-reversal symmetry, linear light injects no
ballistic charge current and no net spin, but in a crystal with
spin-orbit coupling and no inversion symmetry it injects a spin current
K_ab = <{v_a, sigma_b}/2>.  In a Td crystal with
E || z, K = diag(K, -K, 0).
Symbols: k wave vector (1/angstrom), hbar*v = dH/dk (eV angstrom),
sigma Pauli matrices (spin in units hbar/2), e polarization vector,
P0, P1, Q momentum couplings (eV angstrom), energies in eV.
K divided by the electron density is a speed, printed in m/s.
Basis: S, X, Y, Z (valence), X', Y', Z' (upper conduction), times spin.
"""
import itertools
import numpy as np
import scipy.constants as sc

HBAR = sc.hbar / sc.e                              # eV s
C0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20       # eV angstrom^2
SPEED = 1e-10 / HBAR                               # eV angstrom -> m/s
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], complex)
SIG = np.array([np.kron(np.eye(7), s) for s in PAULI])
EPS = np.zeros((3, 3, 3))
for a, b, c in itertools.permutations(range(3)):
    EPS[a, b, c] = np.linalg.det(np.eye(3)[[a, b, c]])

# Rough typical GaAs values at low temperature
BASE = dict(gap=1.52, so=0.34, e7=4.5, so_up=0.17, P0=10.5, P1=4.8, Q=8.2,
            mass=0.067, g1=7.0, g2=2.1, g3=2.9, so_mix=0.0, exchange=0.0)


def build(**changes):
    """Return H0, H1_i, H2_ij of H(k) = H0 + k_i H1_i + k_i k_j H2_ij."""
    p = dict(BASE, **changes)
    up = p['e7'] + 2 * p['so_up'] / 3
    orbital = np.diag([p['gap']] + [-p['so'] / 3] * 3 + [up] * 3)
    H0 = np.kron(orbital, np.eye(2)).astype(complex)
    LS = sum(np.kron(-1j * EPS[:, :, m], PAULI[m]) for m in range(3))
    H0[2:8, 2:8] += p['so'] / 3 * LS
    H0[8:, 8:] += p['so_up'] / 3 * LS
    H0[2:8, 8:] += p['so_mix'] / 3 * LS
    H0[8:, 2:8] += p['so_mix'] / 3 * LS
    H0 += p['exchange'] * SIG[0]
    H1 = np.zeros((3, 14, 14), complex)
    for i in range(3):
        m = np.zeros((7, 7), complex)
        m[0, 1 + i] = 1j * p['P0']
        m[0, 4 + i] = 1j * p['P1']
        m[1:4, 4:7] = 1j * p['Q'] * np.abs(EPS[:, :, i])
        H1[i] = np.kron(m + m.conj().T, np.eye(2))
    # Remote bands: quadratic terms that bring the masses to their targets
    E0, E1, EQ = p['P0']**2 / C0, p['P1']**2 / C0, p['Q']**2 / C0
    d7 = p['e7'] - p['gap']
    inv_mass = (1 + E0 / 3 * (2 / p['gap'] + 1 / (p['gap'] + p['so']))
                - E1 / 3 * (1 / d7 + 2 / (d7 + p['so_up'])))
    dC = 1 / p['mass'] - inv_mass
    dL = -(p['g1'] + 4 * p['g2']) - 1 + E0 / p['gap']
    dM = -(p['g1'] - 2 * p['g2']) - 1 + EQ / up
    dN = -6 * p['g3'] + E0 / p['gap'] + EQ / up
    H2 = np.zeros((3, 3, 14, 14), complex)
    for i in range(3):
        for j in range(3):
            m = np.zeros((7, 7))
            if i == j:
                m += np.eye(7)
                m[0, 0] += dC
                for o in range(3):
                    m[1 + o, 1 + o] += dL if o == i else dM
            else:
                m[1 + i, 1 + j] = m[1 + j, 1 + i] = dN / 2
            H2[i, j] = C0 * np.kron(m, np.eye(2))
    return H0, H1, H2, p


def bands(model, k):
    """Energies, states and hbar*velocity matrices at wave vectors k[n,3]."""
    H0, H1, H2, _ = model
    quad = np.tensordot(k, H2, axes=(1, 0))
    H = (H0 + np.tensordot(k, H1, axes=(1, 0))
         + np.einsum('nj,njab->nab', k, quad))
    E, U = np.linalg.eigh(H)
    return E, U, H1[None] + 2 * quad


def sphere(n_theta, n_phi):
    x, wx = np.polynomial.legendre.leggauss(n_theta)
    ph = 2 * np.pi * (np.arange(n_phi) + 0.37) / n_phi
    X, PH = np.meshgrid(x, ph, indexing='ij')
    s = np.sqrt(1 - X**2)
    n = np.stack([s * np.cos(PH), s * np.sin(PH), X], -1).reshape(-1, 3)
    return n, np.repeat(wx, n_phi) * 2 * np.pi / n_phi


def moments(V, bra, ket):
    """<bra|O|ket> for O = 1, v_a, sigma_b and {v_a, sigma_b}/2."""
    vb = np.einsum('naij,nj->nai', V, bra)
    vk = np.einsum('naij,nj->nai', V, ket)
    sb = np.einsum('bij,nj->nbi', SIG, bra)
    sk = np.einsum('bij,nj->nbi', SIG, ket)
    one = np.einsum('ni,ni->n', bra.conj(), ket)[:, None]
    vel = np.einsum('ni,nai->na', bra.conj(), vk)
    spin = np.einsum('ni,nbi->nb', bra.conj(), sk)
    K = 0.5 * (np.einsum('nai,nbi->nab', vb.conj(), sk)
               + np.einsum('nbi,nai->nab', sb.conj(), vk))
    return np.concatenate([one, vel, spin, K.reshape(-1, 9)], axis=1)


def project(P, x):
    return np.einsum('nic,nc->ni', P, np.einsum('nic,ni->nc', P.conj(), x))


def follow(P, reference):
    """Reference state carried into the band pair P and normalized.

    Keeps the two states of a pair complementary when the pair is degenerate
    and a separate diagonalization would return arbitrary mixtures.
    """
    x = project(P, reference)
    return x / np.linalg.norm(x, axis=1)[:, None]


def inject(model, e, hw, n_theta=10, n_phi=16):
    """Golden-rule injection on the energy shell, coherent within pairs."""
    n, w = sphere(n_theta, n_phi)
    e = np.asarray(e, complex)
    e = e / np.linalg.norm(e)
    el, ho, pop = np.zeros(16), np.zeros(16), np.zeros((3, 3))
    info = []

    def step(k):
        E, U, V = bands(model, k[:, None] * n)
        Vn = np.einsum('na,naij->nij', n, V)
        return E, U, V, np.einsum('nij,nij->nj', U.conj(), Vn @ U).real

    for pair in ([4, 5], [2, 3]):                   # heavy, light holes
        k = np.full(len(n), np.sqrt((hw - model[3]['gap']) / (17 * C0)))
        for _ in range(6):
            E, U, V, s = step(k)
            f = E[:, 6:8].mean(1) - E[:, pair].mean(1) - hw
            k = k - f / (s[:, 6:8].mean(1) - s[:, pair].mean(1))
        ref = U                                     # common reference states
        slope_mean = s[:, 6:8].mean(1) - s[:, pair].mean(1)
        info.append((np.sum(w * k) / w.sum(),
                     np.sum(w * slope_mean) / w.sum(),
                     np.max(E[:, 7] - E[:, 6])))
        for c in (6, 7):
            for v in pair:
                q = k.copy()
                for it in range(4):
                    E, U, V, s = step(q)
                    f = E[:, c] - E[:, v] - hw
                    slope = s[:, c] - s[:, v]
                    if it < 3:
                        q = q - f / slope
                assert np.max(np.abs(f)) < 1e-7 and np.min(slope) > 0
                dens = w * q**2 / slope / (2 * np.pi)**3
                C, P = U[:, :, 6:8], U[:, :, pair]
                cv, vv = follow(C, ref[:, :, c]), follow(P, ref[:, :, v])
                Ve = np.einsum('a,naij->nij', e, V)
                Vv = np.einsum('nij,nj->ni', Ve, vv)
                Vc = np.einsum('nji,nj->ni', Ve.conj(), cv)
                M = np.einsum('ni,ni->n', cv.conj(), Vv)
                me = (M.conj()[:, None]
                      * moments(V, cv, project(C, Vv))).real
                mh = (M[:, None]
                      * moments(V, vv, project(P, Vc))).real
                el += dens @ me
                ho += dens @ mh
                vbar = np.einsum('nic,naic->na', C.conj(),
                                 V @ C[:, None]).real / 2
                pop += np.einsum('n,na,nb->ab', dens, vbar, me[:, 4:7])
    return dict(strength=el[0], spin=el[4:7] / el[0],
                electron=el[1:4] / el[0] * SPEED,
                charge=(el[1:4] / el[0] - ho[1:4] / ho[0]) * SPEED,
                K=el[7:].reshape(3, 3) / el[0] * SPEED,
                pop=pop / el[0] * SPEED, info=info)


def pulse_sum(model, e, hw, width):
    """Spin-current speed from coherent first-order pulse amplitudes."""
    n, w = sphere(10, 16)
    total = np.zeros(16)
    for k in np.arange(0.012, 0.062, 0.001):
        E, U, V = bands(model, k * n)
        C, P = U[:, :, 6:8], U[:, :, 2:6]
        Ve = np.einsum('a,naij->nij', np.asarray(e, complex), V)
        M = np.swapaxes(C.conj(), 1, 2) @ Ve @ P
        detune = E[:, 6:8, None] - E[:, None, 2:6] - hw
        amp = M * np.exp(-0.5 * (detune / width)**2)
        for v in range(4):
            ket = np.einsum('nic,nc->ni', C, amp[:, :, v])
            total += (w * k**2) @ moments(V, ket, ket).real
    return total[7:].reshape(3, 3) / total[0] * SPEED


def local_rate(model, k, e):
    """Heavy-hole excitation strength and electron spin at one k."""
    _, U, V = bands(model, np.array([k]))
    C, P = U[0][:, 6:8], U[0][:, 4:6]
    A = C @ (C.conj().T @ np.tensordot(e, V[0], axes=(0, 0)) @ P)
    rate = np.sum(np.abs(A)**2)
    return rate, np.array([np.trace(A.conj().T @ s @ A).real
                           for s in SIG]) / rate


# ---- symmetry: average random tensors over the 24 operations of Td ----
rng = np.random.default_rng(4)
T3, T4 = rng.normal(size=(3,) * 3), rng.normal(size=(3,) * 4)
polar, pseudo = np.zeros((3,) * 3), np.zeros((3,) * 4)
count = 0
for perm in itertools.permutations(range(3)):
    for sg in itertools.product([1, -1], repeat=3):
        if np.prod(sg) == 1:
            R = np.diag(sg) @ np.eye(3)[list(perm)]
            polar += np.einsum('ai,bj,ck,ijk->abc', R, R, R, T3) / 24
            pseudo += np.linalg.det(R) * np.einsum(
                'ai,bj,ck,dl,ijkl->abcd', R, R, R, R, T4) / 24
            count += 1
assert count == 24


def K_sym(e):
    return np.einsum('abcd,c,d->ab', pseudo, e, e)


def J_sym(e):
    return np.einsum('abc,b,c->a', polar, e, e)


z = np.array([0., 0., 1.])
d110 = np.array([1., 1., 0.]) / np.sqrt(2)
mu1, mu2 = K_sym(z)[1, 1], 2 * K_sym(d110)[0, 1]
er = rng.normal(size=3)
form = np.zeros((3, 3))
for a in range(3):
    b, c = (a + 1) % 3, (a + 2) % 3
    form[a, a] = mu1 * (er[b]**2 - er[c]**2)
    form[a, b], form[b, a] = mu2 * er[a] * er[b], -mu2 * er[a] * er[b]
assert np.allclose(K_sym(er), form, atol=1e-12) and abs(mu1) > 1e-3
assert np.allclose(J_sym(z), 0, atol=1e-12)
assert abs(J_sym(d110)[2]) > 1e-3       # Td alone allows this charge current

# ---- band model: masses and conduction spin splitting ----
model = build()
p = model[3]
kt = 0.003
E0 = bands(model, np.zeros((1, 3)))[0][0]
Ek = bands(model, np.array([[0, 0, kt]]))[0][0]
m_e = C0 * kt**2 / (Ek[6:8].mean() - E0[6])
m_hh = -C0 * kt**2 / (Ek[4:6].mean() - E0[5])
assert abs(m_e / p['mass'] - 1) < 0.02
assert abs(m_hh * (p['g1'] - 2 * p['g2']) - 1) < 0.06
Gv3, Gv1 = 1 / p['gap'], 1 / (p['gap'] + p['so'])
Gc1 = -1 / (p['e7'] - p['gap'])
Gc3 = -1 / (p['e7'] + p['so_up'] - p['gap'])
A, B = (2 * Gv3 + Gv1) / 3, (Gv1 - Gv3) / 3
A2, B2 = (2 * Gc3 + Gc1) / 3, (Gc1 - Gc3) / 3
gamma = -4 * p['P0'] * p['P1'] * p['Q'] * (B * A2 - A * B2)
kv = kt * np.array([1., 2., 3.]) / np.sqrt(14)
Es, Us, _ = bands(model, kv[None])
upper = Us[0][:, 7]
h_num = (Es[0, 7] - Es[0, 6]) / 2 * np.array(
    [(upper.conj() @ s @ upper).real for s in SIG])
kappa = np.array([kv[i] * (kv[(i + 1) % 3]**2 - kv[(i + 2) % 3]**2)
                  for i in range(3)])
assert np.linalg.norm(h_num - gamma * kappa) < 0.03 * np.linalg.norm(h_num)

# ---- one pair of opposite wave vectors ----
k1 = np.array([0.03, 0.01, 0.02])
circ = np.array([1, 1j, 0]) / np.sqrt(2)
r_p, s_p = local_rate(model, k1, z)
r_m, s_m = local_rate(model, -k1, z)
c_p, c_m = local_rate(model, k1, circ)[0], local_rate(model, -k1, circ)[0]
assert abs(r_p / r_m - 1) < 1e-8 and np.allclose(s_p, -s_m, atol=1e-8)
assert np.linalg.norm(s_p) > 1e-3 and abs(c_p / c_m - 1) > 1e-4

# ---- main result and controls ----
wavelength = 750.0                                    # nm


def photon(nm):
    return sc.h * sc.c / (nm * 1e-9) / sc.e


hw = photon(wavelength)
main = inject(model, z, hw)
K = main['K']
V = K[0, 0]
assert np.max(np.abs(main['charge'])) < 0.1
assert np.max(np.abs(main['spin'])) < 1e-6
assert abs(V) > 100
assert np.max(np.abs(K - np.diag([V, -V, 0]))) < 0.01 * abs(V)
fine = inject(model, z, hw, 14, 24)
assert abs(fine['K'][0, 0] / V - 1) < 0.01
V_pulse = pulse_sum(model, z, hw, 0.008)[0, 0]
assert abs(V_pulse / V - 1) < 0.03      # finite pulse bandwidth

diag = inject(model, d110, hw)
assert np.max(np.abs(diag['charge'])) < 0.1
assert abs(diag['K'][0, 0] + V / 2) < 0.02 * abs(V)
assert abs(diag['K'][0, 1] + diag['K'][1, 0]) < 0.02 * abs(V)
assert abs(diag['strength'] / main['strength'] - 1) < 0.01

centro = inject(build(P1=0.0), z, hw)
assert np.max(np.abs(centro['K'])) < 0.1
magnet = inject(build(exchange=0.005), z, hw)
assert abs(magnet['charge'][0]) > 10

edge = inject(model, circ, p['gap'] + 0.01)
gbar = (2 * p['g2'] + 3 * p['g3']) / 5
simple = 0.0
for sign in (-1, 1):
    r = 1 / p['mass'] + p['g1'] + sign * 2 * gbar
    simple += (2 * p['P0']**2 / 3 * np.sqrt(0.01 / (C0 * r))
               / (4 * np.pi**2 * C0 * r))
assert abs(edge['strength'] / simple - 1) < 0.08      # nonparabolic bands
assert abs(abs(edge['spin'][2]) - 0.5) < 0.03
assert np.max(np.abs(edge['charge'])) < 1.0           # cubic symmetry

# ---- worked example ----
field = 1e6                                           # V/m, amplitude
duration, tau, index, eps_r = 100e-15, 0.1e-12, 3.7, 12.9
rate = (2 * np.pi / HBAR * (field * 1e-10 / 2 / hw)**2
        * main['strength'] * 1e30)                    # 1/(m^3 s)
density = rate * duration
intensity = 0.5 * index * sc.c * sc.epsilon_0 * field**2
alpha = rate * hw * sc.e / intensity
current = sc.e * density / 2 * abs(V)
separation = 2 * abs(V) * tau
V780 = inject(model, z, photon(780))['K'][0, 0]
V700 = inject(model, z, photon(700))['K'][0, 0]
V_plus = inject(build(so_mix=0.05), z, hw)['K'][0, 0]
V_minus = inject(build(so_mix=-0.05), z, hw)['K'][0, 0]
V_warm = inject(build(gap=1.42), z, hw)['K'][0, 0]
k_hh, slope_hh, split = main['info'][0]
bandwidth = 2 * np.log(2) / np.pi * sc.h / sc.e / duration
states = k_hh**2 / np.pi**2 * bandwidth / slope_hh * 1e30
mu = m_e * m_hh / (m_e + m_hh)
rydberg = sc.value('Rydberg constant times hc in eV') * mu / eps_r**2
rabi = field * 1e-10 * p['P0'] / np.sqrt(3) / hw
q_light = index * 2 * np.pi / (wavelength * 1e-9)
drag = sc.hbar * q_light / ((m_e + m_hh) * sc.m_e)

print(f"gap, spin-orbit splitting: {p['gap']:.2f}, {p['so']:.2f} eV")
print(f"upper levels: {p['e7']:.2f}, {p['e7'] + p['so_up']:.2f} eV")
print(f"P0, P1, Q: {p['P0']:.1f}, {p['P1']:.1f}, {p['Q']:.1f} eV angstrom")
print(f"Luttinger parameters: {p['g1']:.1f}, {p['g2']:.1f}, {p['g3']:.1f}")
print(f"electron mass, heavy-hole mass [001]: {m_e:.4f}, {m_hh:.3f} m0")
print(f"A, B: {A:.4f}, {B:.4f} 1/eV")
print(f"A', B': {A2:.4f}, {B2:.4f} 1/eV")
print(f"gamma from formula: {gamma:.2f} eV angstrom^3")
ratio = h_num @ kappa / (kappa @ kappa)
print(f"gamma from diagonalization: {ratio:.2f} eV angstrom^3")
print("test k:", k1, "1/angstrom")
print(f"linear light, rate(k)/rate(-k): {r_p / r_m:.6f}")
print("linear light, spin at k (hbar/2):", np.round(s_p, 4))
print("linear light, spin at -k (hbar/2):", np.round(s_m, 4))
print(f"circular light, rate(k)/rate(-k): {c_p / c_m:.4f}")
print(f"wavelength, photon energy: {wavelength:.0f} nm, {hw:.4f} eV")
print(f"mean k, heavy-hole transitions: {k_hh:.4f} 1/angstrom")
print(f"mean k, light-hole transitions: {main['info'][1][0]:.4f} 1/angstrom")
print(f"largest charge speed, E||[001]: {np.abs(main['charge']).max():.1e} m/s")
print(f"largest charge speed, E||[110]: {np.abs(diag['charge']).max():.1e} m/s")
print(f"largest net spin: {np.abs(main['spin']).max():.1e} hbar/2")
print(f"Kxx/n, Kyy/n, Kzz/n: {V:.0f}, {K[1, 1]:.0f}, {abs(K[2, 2]):.0f} m/s")
print(f"Kxx/n from opposite spin populations: {main['pop'][0, 0]:.0f} m/s")
print(f"Kxx/n, remainder beyond the population term: {V - main['pop'][0, 0]:.0f} m/s")
print(f"Kxx/n from pulse amplitudes: {V_pulse:.0f} m/s")
print(f"Kxx/n on finer angular grid: {fine['K'][0, 0]:.0f} m/s")
print(f"E||[110]: Kxx/n, Kxy/n, Kyx/n: {diag['K'][0, 0]:.0f}, "
      f"{diag['K'][0, 1]:.0f}, {diag['K'][1, 0]:.0f} m/s")
print(f"P1 = 0, largest K/n: {np.abs(centro['K']).max():.1e} m/s")
print(f"exchange energy 5 meV along x, charge speed x (order of magnitude): "
      f"{magnet['charge'][0]:.0f} m/s")
print(f"near-edge circular light, electron spin z: {edge['spin'][2]:.3f} hbar/2")
print(f"near-edge circular light, largest charge speed: "
      f"{np.abs(edge['charge']).max():.1e} m/s")
print(f"field amplitude: {field / 1e8:.3f} MV/cm")
print(f"duration, relaxation time: {duration*1e15:.0f}, {tau*1e15:.0f} fs")
print(f"refractive index, static permittivity: {index:.1f}, {eps_r:.1f}")
print(f"intensity in crystal: {intensity / 1e10:.3f} MW/cm2")
print(f"absorption coefficient: {alpha / 100:.0f} 1/cm")
print(f"electron density after pulse: {density / 1e6:.2e} 1/cm3")
print(f"each opposite current, no scattering: {current / 1e4:.1f} A/cm2")
print(f"separation of opposite spins: {separation * 1e9:.2f} nm")
print(f"Kxx/n at 780 nm, 700 nm: {V780:.0f}, {V700:.0f} m/s")
print(f"Kxx/n, interband spin-orbit +0.05 eV: {V_plus:.0f} m/s")
print(f"Kxx/n, interband spin-orbit -0.05 eV: {V_minus:.0f} m/s")
print(f"Kxx/n, room-temperature gap 1.42 eV: {V_warm:.0f} m/s")
print(f"largest conduction spin splitting on the coarse angular grid: {split * 1e3:.2f} meV")
print(f"pulse bandwidth (FWHM): {bandwidth * 1e3:.1f} meV")
print(f"exciton binding estimate: {rydberg * 1e3:.1f} meV")
print(f"optical coupling energy: {rabi * 1e3:.2f} meV")
print(f"state filling estimate: {density / states:.4f}")
print(f"photon/electron wave vector: {q_light / (k_hh * 1e10):.3f}")
print(f"effective-mass estimate of heavy-hole pair drift along [010]: {drag:.0f} m/s")
print("checks complete")
```

Output:

```
gap, spin-orbit splitting: 1.52, 0.34 eV
upper levels: 4.50, 4.67 eV
P0, P1, Q: 10.5, 4.8, 8.2 eV angstrom
Luttinger parameters: 7.0, 2.1, 2.9
electron mass, heavy-hole mass [001]: 0.0670, 0.351 m0
A, B: 0.6178, -0.0401 1/eV
A', B': -0.3235, -0.0060 1/eV
gamma from formula: -27.60 eV angstrom^3
gamma from diagonalization: -27.58 eV angstrom^3
test k: [0.03 0.01 0.02] 1/angstrom
linear light, rate(k)/rate(-k): 1.000000
linear light, spin at k (hbar/2): [0.0474 0.0122 0.0684]
linear light, spin at -k (hbar/2): [-0.0474 -0.0122 -0.0684]
circular light, rate(k)/rate(-k): 1.0726
wavelength, photon energy: 750 nm, 1.6531 eV
mean k, heavy-hole transitions: 0.0476 1/angstrom
mean k, light-hole transitions: 0.0373 1/angstrom
largest charge speed, E||[001]: 3.0e-10 m/s
largest charge speed, E||[110]: 2.9e-10 m/s
largest net spin: 5.1e-16 hbar/2
Kxx/n, Kyy/n, Kzz/n: 19267, -19267, 0 m/s
Kxx/n from opposite spin populations: 18474 m/s
Kxx/n, remainder beyond the population term: 793 m/s
Kxx/n from pulse amplitudes: 19141 m/s
Kxx/n on finer angular grid: 19267 m/s
E||[110]: Kxx/n, Kxy/n, Kyx/n: -9634, 5807, -5805 m/s
P1 = 0, largest K/n: 3.5e-10 m/s
exchange energy 5 meV along x, charge speed x (order of magnitude): 544 m/s
near-edge circular light, electron spin z: -0.500 hbar/2
near-edge circular light, largest charge speed: 2.0e-09 m/s
field amplitude: 0.010 MV/cm
duration, relaxation time: 100, 100 fs
refractive index, static permittivity: 3.7, 12.9
intensity in crystal: 0.491 MW/cm2
absorption coefficient: 10687 1/cm
electron density after pulse: 1.98e+15 1/cm3
each opposite current, no scattering: 305.8 A/cm2
separation of opposite spins: 3.85 nm
Kxx/n at 780 nm, 700 nm: 10518, 32675 m/s
Kxx/n, interband spin-orbit +0.05 eV: 17139 m/s
Kxx/n, interband spin-orbit -0.05 eV: 21391 m/s
Kxx/n, room-temperature gap 1.42 eV: 30121 m/s
largest conduction spin splitting on the coarse angular grid: 2.43 meV
pulse bandwidth (FWHM): 18.2 meV
exciton binding estimate: 4.6 meV
optical coupling energy: 0.37 meV
state filling estimate: 0.0025
photon/electron wave vector: 0.065
effective-mass estimate of heavy-hole pair drift along [010]: 8583 m/s
checks complete
```
